# Parallel versus antiparallel hot-electron current through two identical spin filters: test program

```python
# Result under test: two identical spin filters with majority/minority
# transmission ratio r pass an unpolarised hot-electron beam with
#     I_parallel / I_antiparallel = (r**2 + 1) / (2 r),   5/3 for r = 3,
# if spin is conserved and rejected electrons are lost.
# Symbols: M, m = majority, minority transmission of one layer;
# P = (r-1)/(r+1); lam = flux attenuation length; theta = angle between
# magnetisations; p = polarisation of the injected beam.
# The wave calculation uses atomic units (hbar = electron mass = e = 1).
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq

NM = 1e-9 / sc.physical_constants["Bohr radius"][0]
EV = 1 / sc.physical_constants["Hartree energy in eV"][0]

# Rough typical values and assumptions for Co/Cu/Co/Au on n-Si(001)
r = 3.0
lam_maj, lam_min = 2.0, 0.8            # nm
spacer = 4.0                           # nm
fermi, bias, barrier = 7.0, 1.2, 0.8   # eV
exchange_step = 1.0                    # eV, minority potential step
tip_current, collection = 2000.0, 0.02  # pA, dimensionless
flip_spacer, flip_layer = 100.0, 30.0  # nm

P = (r - 1) / (r + 1)
ratio = (r**2 + 1) / (2 * r)
thickness = np.log(r) / (1 / lam_min - 1 / lam_maj)
M, m = np.exp(-thickness / lam_maj), np.exp(-thickness / lam_min)
I_par = tip_current * collection * (M**2 + m**2) / 2
I_anti = tip_current * collection * M * m

# ---- Spinor waves through absorbing layers, all reflections kept ----
energy = (fermi + bias) * EV
k0 = np.sqrt(2 * energy)
k_maj = k0 + 0.5j / (lam_maj * NM)
k_min = np.sqrt(2 * (energy - exchange_step * EV)) + 0.5j / (lam_min * NM)


def back_propagator(k_squared, length_nm):
    generator = np.zeros((4, 4), complex)
    generator[:2, 2:] = np.eye(2)
    generator[2:, :2] = -k_squared
    return expm(-generator * length_nm * NM)


def magnetic_slab(length_nm, theta=0.0):
    c, s = np.cos(theta / 2), np.sin(theta / 2)
    turn = np.array([[c, -s], [s, c]])
    return back_propagator(turn @ np.diag([k_maj**2, k_min**2]) @ turn.T,
                           length_nm)


def amplitude_matrix(total_back_propagator):
    right = np.vstack([np.eye(2), 1j * k0 * np.eye(2)])
    left = total_back_propagator @ right
    return np.linalg.inv((left[:2] + left[2:] / (1j * k0)) / 2)


def single_layer(length_nm):
    t = amplitude_matrix(magnetic_slab(length_nm))
    return abs(t[0, 0])**2, abs(t[1, 1])**2


def single_ratio(length_nm):
    maj, mino = single_layer(length_nm)
    return maj / mino


def wave_stack(theta, d1, d2, gap=spacer, p=0.0):
    gap_part = back_propagator(k0**2 * np.eye(2), gap)
    t = amplitude_matrix(magnetic_slab(d1) @ gap_part
                         @ magnetic_slab(d2, theta))
    rho = np.diag([1 + p, 1 - p]) / 2
    return np.trace(t @ rho @ t.conj().T).real


d_wave = brentq(lambda d: single_ratio(d) - r, 1.0, 2.2)
wave_excess = []
for gap in np.linspace(3.0, 5.0, 61):
    wave_excess.append(wave_stack(0, d_wave, d_wave, gap)
                       / wave_stack(np.pi, d_wave, d_wave, gap) - 1)
wave_excess = np.array(wave_excess)
# Reflections between the layers are kept here but not in the formula;
# their expected size is a few parts in a thousand.
assert np.max(abs(wave_excess - (ratio - 1))) < 0.01

middle = wave_stack(np.pi / 2, d_wave, d_wave)
for theta in np.radians([0, 40, 75, 120, 150, 180]):
    seen = wave_stack(theta, d_wave, d_wave) / middle
    assert abs(seen - (1 + P**2 * np.cos(theta))) < 0.01

p_test = 0.1
ratio_polarised = ((1 + p_test) * r**2 + 1 - p_test) / (2 * r)
seen = (wave_stack(0, d_wave, d_wave, p=p_test)
        / wave_stack(np.pi, d_wave, d_wave, p=p_test))
assert abs(seen - ratio_polarised) < 0.01

d_other = d_wave + 0.5
r_other = single_ratio(d_other)
seen = wave_stack(0, d_wave, d_other) / wave_stack(np.pi, d_wave, d_other)
assert abs(seen - (r * r_other + 1) / (r + r_other)) < 0.015


# ---- Spin flips: coupled rate equations for the two spin currents ----
def rate_stack(parallel, ell_spacer, ell_layer=np.inf):
    flip = np.array([[-1.0, 1.0], [1.0, -1.0]])
    loss = np.diag([1 / lam_maj, 1 / lam_min])
    loss2 = loss if parallel else np.diag([1 / lam_min, 1 / lam_maj])
    beam = np.array([0.5, 0.5])
    beam = expm((flip / ell_layer - loss) * thickness) @ beam
    beam = expm(flip / ell_spacer * spacer) @ beam
    beam = expm((flip / ell_layer - loss2) * thickness) @ beam
    return beam.sum()


for ell in (10.0, flip_spacer):
    kept = np.exp(-2 * spacer / ell)
    formula = (1 + kept * P**2) / (1 - kept * P**2)
    seen = rate_stack(True, ell) / rate_stack(False, ell)
    assert abs(seen - formula) < 1e-9
excess_flip = formula - 1
excess_flip_all = (rate_stack(True, flip_spacer, flip_layer)
                   / rate_stack(False, flip_spacer, flip_layer) - 1)
assert excess_flip_all < excess_flip < ratio - 1


# ---- Lossless reflecting filters: explicit sum over bounces ----
def bounce_sum(t1, t2):
    orders = np.arange(40000)
    return t1 * t2 * np.sum(((1 - t1) * (1 - t2))**orders)


def reflecting_excess(maj, mino):
    return ((bounce_sum(maj, maj) + bounce_sum(mino, mino))
            / (2 * bounce_sum(maj, mino)) - 1)


for t1, t2 in ((M, M), (M, m), (m, m)):
    assert abs(bounce_sum(t1, t2) - t1 * t2 / (t1 + t2 - t1 * t2)) < 1e-10
excess_reflect = reflecting_excess(M, m)
excess_weak = reflecting_excess(0.003, 0.001)
assert abs(excess_weak - (r - 1)**2 / (4 * r)) < 0.002

# ---- Thickness error and incomplete reversal ----
r_thick = r * np.exp(0.1 * (1 / lam_min - 1 / lam_maj))
excess_thick = (r * r_thick + 1) / (r + r_thick) - 1
excess_150 = (1 + P**2) / (1 + P**2 * np.cos(np.radians(150))) - 1

# ---- Majority length varying over the collected energy window ----
above = np.linspace(0, 1, 2001)        # fraction of window above barrier
maj_E = np.exp(-thickness / (2.2 - 0.4 * above))
excess_window = (np.sum(above * (maj_E**2 + m**2))
                 / np.sum(above * 2 * maj_E * m) - 1)

# ---- Oblique paths into the silicon valleys ----
mt, ml, lattice = 0.19, 0.92, 0.543    # masses / free mass, nm
k_metal = k0 * NM                      # 1/nm
k_side = 0.85 * 2 * np.pi / lattice    # 1/nm
cone = np.arcsin(np.sqrt(mt * (bias - barrier) / (fermi + bias)))
side_angle = np.arcsin(k_side / k_metal)


def oblique_currents(angle):
    a, b = M**(1 / np.cos(angle)), m**(1 / np.cos(angle))
    return np.array([(a * a + b * b) / 2, a * b])


cone_I, side_I = oblique_currents(cone), oblique_currents(side_angle)
gap_vacuum, vacuum_barrier = 0.6, 3.9  # nm, eV
kappa = np.sqrt(2 * vacuum_barrier * EV) * NM
tunnel_weight = np.exp(-2 * gap_vacuum * (np.hypot(kappa, k_side) - kappa))
side_weight = 4 * np.sqrt(mt * ml) / mt * tunnel_weight
mixed = oblique_currents(0.0) + side_weight * side_I
excess_mixed = mixed[0] / mixed[1] - 1
assert abs(excess_mixed - (ratio - 1)) < 0.05

# ---- Thermionic leakage driven by an amplifier offset ----
# Only its size is used: at 10 microvolt it is nearly the same for both signs.
# A reverse offset adds to the hot-electron current, a forward one opposes it.
area, offset = 0.01, 1e-5              # cm2, V
richardson = (4 * np.pi * sc.m_e * sc.e * sc.k**2 / sc.h**3) * 1e-4


def leakage_pA(T):
    kT = sc.k * T / sc.e
    return (1e12 * area * richardson * T**2 * np.exp(-barrier / kT)
            * np.expm1(offset / kT))


leak_300, leak_150 = leakage_pA(300.0), leakage_pA(150.0)
excess_leak = (I_par + leak_300) / (I_anti + leak_300) - 1
assert leak_150 < 1e-6 * I_anti


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


def percent(label, value):
    print(f"{label}: {100 * value:.1f} %")


show("majority/minority transmission ratio r", r)
show("layer polarisation P", P)
print(f"I_P/I_AP: {ratio:.4f}")
percent("excess relative to antiparallel", ratio - 1)
percent("change relative to parallel", 1 - 1 / ratio)
show("majority attenuation length", lam_maj, "nm")
show("minority attenuation length", lam_min, "nm")
show("layer thickness for r = 3", thickness, "nm")
show("majority transmission M", M)
show("minority transmission m", m)
show("tip current", tip_current / 1000, "nA")
show("spin-independent collection factor", collection)
show("parallel collector current", I_par, "pA")
show("antiparallel collector current", I_anti, "pA")
show("Fermi energy above band bottom", fermi, "eV")
show("tip energy above Fermi level", bias, "eV")
show("Schottky barrier", barrier, "eV")
show("minority potential step", exchange_step, "eV")
show("wave model: thickness for r = 3", d_wave, "nm")
print(f"wave model, spacer 3-5 nm: lowest excess "
      f"{100 * wave_excess.min():.2f} %")
print(f"wave model, spacer 3-5 nm: highest excess "
      f"{100 * wave_excess.max():.2f} %")
percent("excess, injected polarisation 0.1", ratio_polarised - 1)
show("spacer thickness", spacer, "nm")
show("flip length in spacer", flip_spacer, "nm")
percent("excess with spacer flips", excess_flip)
show("flip length in magnetic layers", flip_layer, "nm")
percent("excess with flips in spacer and layers, same thickness", excess_flip_all)
percent("excess, one layer 0.1 nm thicker", excess_thick)
percent("excess, reversal only to 150 degrees", excess_150)
percent("excess, majority length 2.2 to 1.8 nm in window", excess_window)
show("central-valley acceptance angle", np.degrees(cone), "degrees")
percent("excess at edge of that cone", cone_I[0] / cone_I[1] - 1)
show("side-valley angle in metal", np.degrees(side_angle), "degrees")
percent("excess at side-valley centre angle, no refraction", side_I[0] / side_I[1] - 1)
show("side/central injection weight, from valley centres", side_weight)
percent("excess with both valley groups, from valley centres", excess_mixed)
show("contact area", area, "cm2")
show("amplifier offset", offset * 1e6, "microvolt")
show("leakage at 300 K", leak_300, "pA")
show("leakage at 150 K", leak_150, "pA")
percent("excess if 300 K leakage adds to the signal", excess_leak)
percent("excess, lossless reflectors with same M and m", excess_reflect)
percent("excess, weak lossless reflectors (M=0.003)", excess_weak)
print("verified")
```

Printed output:

```
majority/minority transmission ratio r: 3
layer polarisation P: 0.5
I_P/I_AP: 1.6667
excess relative to antiparallel: 66.7 %
change relative to parallel: 40.0 %
majority attenuation length: 2 nm
minority attenuation length: 0.8 nm
layer thickness for r = 3: 1.465 nm
majority transmission M: 0.4807
minority transmission m: 0.1602
tip current: 2 nA
spin-independent collection factor: 0.02
parallel collector current: 5.136 pA
antiparallel collector current: 3.082 pA
Fermi energy above band bottom: 7 eV
tip energy above Fermi level: 1.2 eV
Schottky barrier: 0.8 eV
minority potential step: 1 eV
wave model: thickness for r = 3: 1.463 nm
wave model, spacer 3-5 nm: lowest excess 66.63 %
wave model, spacer 3-5 nm: highest excess 66.70 %
excess, injected polarisation 0.1: 80.0 %
spacer thickness: 4 nm
flip length in spacer: 100 nm
excess with spacer flips: 60.0 %
flip length in magnetic layers: 30 nm
excess with flips in spacer and layers, same thickness: 53.6 %
excess, one layer 0.1 nm thicker: 71.7 %
excess, reversal only to 150 degrees: 59.5 %
excess, majority length 2.2 to 1.8 nm in window: 63.4 %
central-valley acceptance angle: 5.525 degrees
excess at edge of that cone: 67.4 %
side-valley angle in metal: 42.1 degrees
excess at side-valley centre angle, no refraction: 131.2 %
side/central injection weight, from valley centres: 0.07306
excess with both valley groups, from valley centres: 68.5 %
contact area: 0.01 cm2
amplifier offset: 10 microvolt
leakage at 300 K: 1.521 pA
leakage at 150 K: 2.766e-14 pA
excess if 300 K leakage adds to the signal: 44.6 %
excess, lossless reflectors with same M and m: 47.7 %
excess, weak lossless reflectors (M=0.003): 33.4 %
verified
```
